\section*{Barrier distribution for hydrogen passivation at a Si/HfO$_2$ interface: working back from four anneals}

\subsection*{Readings and question}

I consider silicon dangling bonds at a Si/HfO$_2$ interface that are passivated during anneals in hydrogen. Strain makes the activation barrier $E$ vary from bond to bond. I want the mean barrier $E_0$, its standard deviation $\sigma$ and the rate prefactor $\nu$.

The readings below were made up for this exercise and rounded as data are. Each is the fraction $f$ of the initially active bonds that is still unpassivated after one anneal of a fresh, identical piece.

\begin{center}
\begin{tabular}{cccc}
anneal & $T$ (K) & $t$ (s) & $f$ \\ \hline
A & 480 & 100 & 0.85 \\
B & 480 & 50000 & 0.38 \\
C & 620 & 100 & 0.19 \\
D & 550 & 1000 & 0.31
\end{tabular}
\end{center}

Each fraction has an independent standard error $\delta f=0.01$. A and B form an isothermal pair, A and C an isochronal pair. I use A, B and C to find the three parameters and keep D back as a test.

My premises are these. Every bond reacts independently and to first order, with rate $\nu\exp(-E/k_BT)$. The hydrogen concentration at the interface is the same in all anneals, and $\nu$ contains it. I take $\nu$ to be independent of $T$ and $E$, and I leave out the reverse reaction. The barriers follow a Gaussian density $g(E)$; its tail at $E<0$ is kept as part of the mathematical model.

\subsection*{From the integral to a demarcation energy}

A bond with barrier $E$ survives with probability $\exp[-\nu t\,e^{-E/k_BT}]$, so
\begin{equation}
f(t,T)=\int_{-\infty}^{\infty} g(E)\,\exp\!\left[-\nu t\,e^{-E/k_BT}\right]dE .
\label{eq:f}
\end{equation}
I write
\begin{equation}
Q(z)=\tfrac12\,\mathrm{erfc}\!\left(\frac{z}{\sqrt2}\right),\qquad
\varphi(z)=-Q'(z)=\frac{e^{-z^2/2}}{\sqrt{2\pi}} .
\end{equation}
The fraction of barriers above $E$ is then $Q[(E-E_0)/\sigma]$. With $u=(E-k_BT\ln\nu t)/k_BT$ the survival factor becomes $\exp(-e^{-u})$. I integrate \eqref{eq:f} by parts. The boundary terms vanish, because $Q$ goes to zero at the upper end and the survival factor at the lower end. This leaves
\begin{equation}
f=\int_{-\infty}^{\infty} e^{-u-e^{-u}}\;
Q\!\left(\frac{k_BT\ln\nu t+k_BT\,u-E_0}{\sigma}\right)du .
\label{eq:parts}
\end{equation}

The weight $e^{-u-e^{-u}}$ is positive. Substituting $v=e^{-u}$ gives its moment generating function,
\begin{equation}
\int_{-\infty}^{\infty} e^{su}\,e^{-u-e^{-u}}du=\int_0^\infty v^{-s}e^{-v}dv=\Gamma(1-s),\qquad s<1 ,
\end{equation}
and
\begin{equation}
\ln\Gamma(1-s)=\gamma s+\frac{\pi^2}{12}s^2+O(s^3).
\end{equation}
Hence the weight has unit area, mean $\gamma=0.5772$ (Euler's constant) and variance $\pi^2/6$. The mean fixes the demarcation energy
\begin{equation}
E_d=k_BT\left(\ln\nu t+\gamma\right).
\label{eq:Ed}
\end{equation}
I set $z=(E_d-E_0)/\sigma$ and expand $Q$ in \eqref{eq:parts} about $z$. The linear term averages to zero, and $Q''(z)=z\varphi(z)$, so
\begin{equation}
f=Q(z)+\frac{\pi^2}{12}\left(\frac{k_BT}{\sigma}\right)^2 z\,\varphi(z)
+O\!\left[\left(\frac{k_BT}{\sigma}\right)^3\right].
\label{eq:second}
\end{equation}
For $\sigma\gg k_BT$ this tends to
\begin{equation}
f\to\tfrac12\,\mathrm{erfc}\!\left(\frac{E_d-E_0}{\sqrt2\,\sigma}\right).
\end{equation}
In that limit isothermal and isochronal readings fall on one curve when I plot them against $E_d$. The shift $\gamma k_BT$ belongs in the abscissa, since it differs between temperatures.

I can absorb the quadratic term of \eqref{eq:second} into the width:
\begin{equation}
f\simeq Q\!\left(\frac{E_d-E_0}{S}\right),\qquad
S^2(T)=\sigma^2+\frac{\pi^2}{6}(k_BT)^2 .
\label{eq:S}
\end{equation}
Expanding $\sigma/S=1-\pi^2(k_BT)^2/(12\sigma^2)+\dots$ returns \eqref{eq:second} to the same order. I use \eqref{eq:S} for the inversion and go back to \eqref{eq:f} afterwards to check it.

\subsection*{Inversion}

For each reading I define $y$ by $Q(y)=f$. This gives
\[
y_A=-1.036,\qquad y_B=0.305,\qquad y_C=0.878.
\]
With $X=yS$, equation \eqref{eq:S} says $X=E_d-E_0$.

\emph{Width.} A and B share $T_A$ and therefore $S_A$. Subtracting their equations removes $E_0$ and $\nu$:
\begin{equation}
S_A=\frac{k_BT_A\ln(t_B/t_A)}{y_B-y_A},\qquad
\sigma^2=S_A^2-\frac{\pi^2}{6}(k_BT_A)^2 .
\label{eq:width}
\end{equation}
I get $S_A=191.6$~meV and $\sigma=184.1$~meV. At the hottest anneal $k_BT_C=53.4$~meV, so $\sigma$ is more than three times $k_BT$ throughout. Equation \eqref{eq:S} now gives $S_C=196.4$~meV.

\emph{Prefactor and mean.} A and C share the time $t_A$. With $L=\ln\nu t_A+\gamma$ they obey $X=k_BTL-E_0$, a straight line in $T$. Its slope $k_BL$ and its intercept $-E_0$ at $T=0$ give
\begin{equation}
L=\frac{X_C-X_A}{k_B(T_C-T_A)},\qquad
E_0=\frac{T_AX_C-T_CX_A}{T_C-T_A}.
\label{eq:line}
\end{equation}
From $X_A=-198.5$~meV and $X_C=172.4$~meV I find $L=30.75$ and
\begin{equation}
E_0=1.470\ \mathrm{eV},\qquad
\log_{10}(\nu/\mathrm{s}^{-1})=11.1.
\end{equation}
Had I dropped $\gamma$ from \eqref{eq:Ed}, $L$ would be unchanged and $\nu$ would come out too large by the factor $e^\gamma=1.78$. $E_0$ and $\sigma$ would stay the same.

\subsection*{Back to the full integral}

I put the three parameters into \eqref{eq:f} and integrate numerically. The fractions for A, B and C are 0.8502, 0.3812 and 0.1899. Each differs from its reading by less than a quarter of $\delta f$, so the truncation behind \eqref{eq:S} doesn't spoil the inversion at this precision.

\subsection*{How reading errors carry through}

I propagate errors to first order. From $Q(y)=f$,
\begin{equation}
\delta y_i=-\frac{\delta f_i}{\varphi(y_i)} .
\label{eq:dy}
\end{equation}
Equation \eqref{eq:width} gives
\begin{equation}
\delta S_A=\frac{S_A}{y_B-y_A}\,(\delta y_A-\delta y_B),\qquad
\delta\sigma=\frac{S_A}{\sigma}\,\delta S_A,\qquad
\delta S_C=\frac{S_A}{S_C}\,\delta S_A .
\end{equation}
The last two hold because $\sigma^2$, $S_A^2$ and $S_C^2$ differ by constants.

Both results in \eqref{eq:line} have the form $q=aX_A+cX_C$ with fixed $a$ and $c$. One calculation therefore serves for both:
\begin{equation}
\delta q=G_A\,\delta y_A+G_B\,\delta y_B+G_C\,\delta y_C,
\end{equation}
\begin{equation}
G_A=aS_A+\frac{wS_A}{y_B-y_A},\quad
G_B=-\frac{wS_A}{y_B-y_A},\quad
G_C=cS_C,\quad
w=a\,y_A+c\,y_C\frac{S_A}{S_C}.
\label{eq:G}
\end{equation}
For independent readings the standard error is
\begin{equation}
\Delta q=\delta f\left[\sum_{i=A,B,C}\frac{G_i^2}{\varphi(y_i)^2}\right]^{1/2}.
\label{eq:Dq}
\end{equation}
For $E_0$ I set $a=-T_C/(T_C-T_A)$ and $c=T_A/(T_C-T_A)$. For $L$ I set $c=-a=1/[k_B(T_C-T_A)]$; since $t_A$ is taken as known, $\ln\nu$ has the same error as $L$. The result is

\begin{center}
\begin{tabular}{lcc}
parameter & value & standard error \\ \hline
$E_0$ (eV) & 1.470 & 0.039 \\
$\sigma$ (meV) & 184.1 & 7.5 \\
$\log_{10}(\nu/\mathrm{s}^{-1})$ & 11.1 & 0.4
\end{tabular}
\end{center}

For $E_0$ the three terms $\delta f\,|G_i|/\varphi(y_i)$ are 9.7, 28.2 and 24.8~meV for A, B and C. Reading B contributes most; it enters only through the width, which scales both $X_A$ and $X_C$. Halving the error of B alone would lower the standard error of $E_0$ to 30.1~meV.

\emph{A shared error.} Suppose that the initial number of active bonds, the common denominator of all fractions, is overestimated by a relative amount $\epsilon$. Then $\delta f_i=-\epsilon f_i$, and the contributions add with their signs:
\begin{equation}
\delta E_0=\epsilon\sum_{i=A,B,C}\frac{G_i f_i}{\varphi(y_i)} .
\end{equation}
For $\epsilon=0.01$ this is 2.2~meV, less than a fifth of the independent error. The term from B is negative and those from A and C are positive, so they partly cancel.

\subsection*{The reading I kept back}

At fixed time $X$ is linear in $T$, and a change of time adds $k_BT\ln(t_D/t_A)$. With $\theta=(T_D-T_A)/(T_C-T_A)$ I therefore predict
\begin{equation}
X_D=(1-\theta)X_A+\theta X_C+k_BT_D\ln\frac{t_D}{t_A},\qquad
f_D=Q\!\left(\frac{X_D}{S_D}\right).
\label{eq:D}
\end{equation}
This gives $X_D=96.1$~meV. Equation \eqref{eq:Dq} with $a=1-\theta$ and $c=\theta$ gives its standard error, 5.1~meV. That is less than a fifth of the error of $E_0$. The reason is visible in \eqref{eq:line} and \eqref{eq:D}: $X_D$ is interpolated between $T_A$ and $T_C$, whereas $E_0$ is extrapolated to $T=0$. The errors of $E_0$ and $\ln\nu$ are correlated and largely cancel in $X_D$.

For the fraction I also need $\delta S_D=(S_A/S_D)\,\delta S_A$. With $z_D=X_D/S_D$ this replaces $w$ in \eqref{eq:G} by $w-z_DS_A/S_D$, and \eqref{eq:Dq} is multiplied by $\varphi(z_D)/S_D$. The prediction is
\begin{equation}
f_D=0.310\pm 0.008,
\end{equation}
against the reading 0.31. The full integral \eqref{eq:f} gives 0.311, also within a quarter of $\delta f$ of the reading. Reading D thus falls on the line $yS=E_d-E_0$ fixed by the other three, within its error.

The four readings are consistent with one Gaussian of barriers and one prefactor. The parameters describe the made-up specimen under the premises above. For predictions I carry $E_0$ and $\ln\nu$ forward as a correlated pair, since treating their errors as independent would discard the cancellation found for $X_D$.